**Two Kondo impurities: channel norms, RKKY exchange and potential scattering**

Two impurity spins a distance \(R\) apart couple with strength \(J\) to even and odd channels with \(N_{e,o}^2=1\pm\sin(kR)/(kR)\), where \(k\) is the band momentum. At second order this gives an exchange \(I\,\mathbf S_1\cdot\mathbf S_2\) and channel potentials \(V_e\) and \(V_o\). The program asserts that the site and channel forms of the interaction agree on a momentum grid. It compares \(I\) with exact diagonalization of a small many-electron model, and the complete one-electron operator with explicit second-order sums over many-body states. Further assertions cover the free-electron exchange law, the flat-band integrals and the positivity of their kernel. For \(k_FR=\pi\), half bandwidth 1 eV and \(J=0.2\) eV, where \(k_F\) is the Fermi momentum, the output gives \(I=0.81\) meV, although norms frozen at the Fermi level give zero. The singlet potentials are \(V_e=-6.1\) meV and \(V_o=+6.1\) meV. These are second-order values and do not include the growth of the Kondo coupling at low energy.

## Verification by program

```python
"""Two Kondo impurities at +R/2 and -R/2 in an isotropic 3D band.
Result under test: the band reduces to an even and an odd channel with
N_e^2 = 1 + s, N_o^2 = 1 - s, s = sin(kR)/(kR). At second order in J this gives
  H = I S1.S2,  I = -J^2 sum_{filled,empty} rho12 rho12' / (eps' - eps),
and potential scattering V_{e,o} = J^2 [3/16 g11 +- 1/4 <S1.S2> g12].
rho12 = rho*s: cross density of states; g_ij: real local propagators at the
Fermi level (eps = 0); J: exchange coupling, H_int = J sum_i S_i.s_i.
"""
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import sici
from scipy.constants import k as k_boltzmann, e as e_charge


def sinc(z):
    return np.sinc(np.asarray(z) / np.pi)


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one2 = np.eye(2)
S = [[np.kron(p / 2, one2) for p in pauli],
     [np.kron(one2, p / 2) for p in pauli]]

# ---- Test: site form of the exchange equals the even/odd channel form ----
kR_shells = np.array([0.6, 2.0, 4.2])
shell_weight = np.array([0.4, 0.3, 0.5])
mu, w_mu = np.polynomial.legendre.leggauss(24)
n_mu = len(mu)
phi = np.zeros((2, 3 * n_mu), complex)
even_vec = np.zeros(3 * n_mu, complex)
odd_vec = np.zeros(3 * n_mu, complex)
for l, (kR, w) in enumerate(zip(kR_shells, shell_weight)):
    part = slice(l * n_mu, (l + 1) * n_mu)
    root = np.sqrt(w_mu / 2)
    phi[0, part] = np.sqrt(w) * root * np.exp(0.5j * kR * mu)
    phi[1, part] = np.sqrt(w) * root * np.exp(-0.5j * kR * mu)
    c = root * np.cos(kR * mu / 2)
    d = 1j * root * np.sin(kR * mu / 2)
    assert abs(np.vdot(c, d)) < 1e-13
    # unit vectors found numerically, amplitudes from the derived norms
    even_vec[part] = np.sqrt(w * (1 + sinc(kR))) * c / np.linalg.norm(c)
    odd_vec[part] = np.sqrt(w * (1 - sinc(kR))) * d / np.linalg.norm(d)


def bilinear_op(left, right):
    return np.outer(left.conj(), right)


site_form = 0
channel_form = 0
for a in range(3):
    for i in range(2):
        site_form = site_form + np.kron(
            S[i][a], np.kron(bilinear_op(phi[i], phi[i]), pauli[a] / 2))
    same = bilinear_op(even_vec, even_vec) + bilinear_op(odd_vec, odd_vec)
    mixed = bilinear_op(even_vec, odd_vec) + bilinear_op(odd_vec, even_vec)
    channel_form = channel_form + 0.25 * (
        np.kron(S[0][a] + S[1][a], np.kron(same, pauli[a]))
        + np.kron(S[0][a] - S[1][a], np.kron(mixed, pauli[a])))
mapping_error = np.max(np.abs(site_form - channel_form))
assert mapping_error < 1e-12

# ---- Many-electron model: three energies, two channels, two spins ----
level_energy = np.array([-0.7, 0.0, 1.1])
s_level = sinc(kR_shells)
amp = np.zeros((2, 3, 2))            # site, level, channel
for i, sign in enumerate((1, -1)):
    amp[i, :, 0] = np.sqrt(shell_weight / 2 * (1 + s_level))
    amp[i, :, 1] = sign * np.sqrt(shell_weight / 2 * (1 - s_level))

n_modes = 12                         # mode = 4*level + 2*channel + spin
n_fock = 2 ** n_modes
lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
annihilate = []
for p in range(n_modes):
    op = sp.identity(1, format="csr")
    for q in range(n_modes):
        factor = parity if q < p else lower if q == p else sp.identity(2)
        op = sp.kron(op, factor, format="csr")
    annihilate.append(op)
codes = np.arange(n_fock)
occupation = np.array([(codes >> (n_modes - 1 - p)) & 1
                       for p in range(n_modes)])
fock_energy = np.repeat(level_energy, 4) @ occupation
h0 = np.tile(fock_energy, 4)
number = np.tile(occupation.sum(axis=0), 4)

V = sp.csr_matrix((4 * n_fock, 4 * n_fock))
for i in range(2):
    field = []
    for spin in range(2):
        field.append(sum(amp[i, l, ch] * annihilate[4 * l + 2 * ch + spin]
                         for l in range(3) for ch in range(2)))
    up, down = field
    s_z = 0.5 * (up.T @ up - down.T @ down)
    s_plus = up.T @ down
    S_plus = (S[i][0] + 1j * S[i][1]).real
    V = V + sp.kron(sp.csr_matrix(S[i][2].real), s_z)
    V = V + 0.5 * sp.kron(sp.csr_matrix(S_plus), s_plus.T)
    V = V + 0.5 * sp.kron(sp.csr_matrix(S_plus.T), s_plus)
V = V.tocsr()

# ---- Test: RKKY coupling against exact diagonalization ----
sector = np.flatnonzero(number == 4)
V_sector = V[sector][:, sector].toarray()
J_small = 0.02
splittings = []
for J_try in (J_small, -J_small):
    energies = np.linalg.eigvalsh(np.diag(h0[sector]) + J_try * V_sector)[:4]
    triplet = energies[1]            # second of four is always in the triplet
    singlet = energies.sum() - 3 * triplet
    splittings.append(triplet - singlet)
I_exact = np.mean(splittings) / J_small ** 2
cross = shell_weight * s_level
I_formula = -sum(cross[0] * cross[l] / (level_energy[l] - level_energy[0])
                 for l in (1, 2))
assert abs(I_exact / I_formula - 1) < 5e-3   # remainder is of order J^2

# ---- Test: effective one-electron operator from many-body states ----


def effective_second_order(model_states):
    columns = V[:, model_states].toarray()
    gap = h0 - h0[model_states[0]]
    inverse = np.zeros_like(gap)
    outside = np.abs(gap) > 1e-9
    inverse[outside] = 1 / gap[outside]
    return -columns.T @ (inverse[:, None] * columns)


filled = sum(2 ** (n_modes - 1 - p) for p in range(4))
vacuum_states = [imp * n_fock + filled for imp in range(4)]
electron_states = [imp * n_fock + filled + 2 ** (n_modes - 1 - p)
                   for imp in range(4) for p in range(4, 8)]
M_states = effective_second_order(electron_states) - np.kron(
    effective_second_order(vacuum_states), np.eye(4))
g_particle = amp[:, 2] @ amp[:, 2].T / (0 - level_energy[2])
g_hole = amp[:, 0] @ amp[:, 0].T / (0 - level_energy[0])
M_formula = np.zeros((16, 16), complex)
for i in range(2):
    for j in range(2):
        orbital = np.outer(amp[i, 1], amp[j, 1])
        for a in range(3):
            for b in range(3):
                spin_part = (S[i][a] @ S[j][b] * g_particle[i, j]
                             + S[j][b] @ S[i][a] * g_hole[i, j])
                M_formula += np.kron(spin_part, np.kron(
                    orbital, pauli[a] @ pauli[b] / 4))
operator_error = np.max(np.abs(M_states - M_formula))
assert operator_error < 1e-11

# scalar part for impurity singlet and triplet, in each channel
g = g_particle + g_hole
M6 = M_states.reshape(4, 2, 2, 4, 2, 2)
singlet_vec = np.array([0, 1, -1, 0]) / np.sqrt(2)
for ch, sign in enumerate((1, -1)):
    block = 0.5 * (M6[:, ch, 0, :, ch, 0] + M6[:, ch, 1, :, ch, 1])
    in_singlet = singlet_vec @ block @ singlet_vec
    in_triplet = (np.trace(block) - in_singlet) / 3
    strength = shell_weight[1] * (1 + sign * s_level[1])
    for value, spin_corr in ((in_singlet, -0.75), (in_triplet, 0.25)):
        V_channel = 3 / 16 * g[0, 0] + sign * spin_corr / 4 * g[0, 1]
        assert abs(value - strength * V_channel) < 1e-11

# ---- Test: free electrons, particle-hole integral against closed law ----


def free_rkky_integral(R):           # units m = k_F = J = 1
    def half(k):
        si, ci = sici((1 - k) * R)
        return np.cos(k * R) * (np.pi / 2 - si) - np.sin(k * R) * ci

    def integrand(k):
        return k * np.sin(k * R) * 0.5 * (half(k) + half(-k))
    value = quad(integrand, 0, 1, epsabs=1e-11, limit=200)[0]
    return -value / (2 * np.pi ** 4 * R ** 2)


def free_rkky_law(R):
    z = 2 * R
    return (z * np.cos(z) - np.sin(z)) / (2 * np.pi ** 3 * z ** 4)


for R in (0.7, 3.0, 6.0):
    assert abs(free_rkky_integral(R) / free_rkky_law(R) - 1) < 1e-6

# ---- Flat band with linear dispersion, k = k_F (1 + eps/D) ----
nodes, weights = np.polynomial.legendre.leggauss(60)
x = (nodes + 1) / 2
wx = weights / 2


def pair_integral(f, h):
    """Integral of f(x) h(y)/(x+y) over the unit square, corner removed."""
    u, t = x[:, None], x[None, :]
    values = (f(u) * h(u * t) + f(u * t) * h(u)) / (1 + t)
    return wx @ values @ wx


def norms_difference(kFR):
    return lambda y: sinc(kFR * (1 + y))


def exchange_integral(kFR):
    s = norms_difference(kFR)
    return pair_integral(lambda y: s(-y), s)


def parts(kFR):
    s = norms_difference(kFR)
    return (lambda y: (s(y) + s(-y)) / 2), (lambda y: (s(y) - s(-y)) / 2)


def cross_propagator(kFR):           # g12 / rho
    odd = parts(kFR)[1]
    return -2 * np.sum(wx * odd(x) / x)


assert abs(pair_integral(np.ones_like, np.ones_like) - 2 * np.log(2)) < 1e-10
n_grid = 2000
grid = (np.arange(n_grid) + 0.5) / n_grid
for kFR in (2.0, np.pi, 5.0):
    s = norms_difference(kFR)
    level_sum = s(-grid) @ (1 / (grid[:, None] + grid)) @ s(grid) / n_grid ** 2
    assert abs(level_sum - exchange_integral(kFR)) < 2e-3  # level spacing
    a_part, b_part = parts(kFR)
    aa, bb = pair_integral(a_part, a_part), pair_integral(b_part, b_part)
    assert aa > 0 and bb > 0
    assert abs(aa - bb - exchange_integral(kFR)) < 1e-11
    principal = quad(s, -1, 1, weight="cauchy", wvar=0)[0]
    assert abs(cross_propagator(kFR) + principal) < 1e-8
kernel = np.sqrt(np.outer(wx, wx)) / (x[:, None] + x)
assert np.linalg.eigvalsh(kernel).min() > -1e-12   # zero up to rounding

# ---- Worked example ----
D = 1.0                              # eV
J = 0.2                              # eV
rho = 1 / (2 * D)                    # 1/eV
meV = 1000.0
kelvin_per_meV = 1e-3 * e_charge / k_boltzmann
scale = J ** 2 * rho ** 2 * D * meV


def exchange(kFR):
    return -scale * exchange_integral(kFR)


def frozen_exchange(kFR):
    return -2 * np.log(2) * scale * sinc(kFR) ** 2


def singlet_even_potential(kFR):
    return -3 / 16 * J ** 2 * rho * cross_propagator(kFR) * meV


main = np.pi
s = norms_difference(main)
a_part, b_part = parts(main)
aa, bb = pair_integral(a_part, a_part), pair_integral(b_part, b_part)
I_main = exchange(main)
V_main = singlet_even_potential(main)
assert I_main > 0 and abs(frozen_exchange(main)) < 1e-12
first_zero = brentq(exchange, 1.0, np.pi)
free_zero = brentq(free_rkky_law, 1.0, np.pi)

print(f"Half bandwidth D = {D:.1f} eV, exchange J = {J:.1f} eV")
print(f"Density of states rho = {rho:.2f} per eV, rho*J = {rho*J:.2f}")
print(f"Energy scale J^2 rho^2 D = {scale:.3f} meV")
print(f"Mapping, largest matrix error = {mapping_error:.1e}")
print(f"Test model: I/J^2 from diagonalization = {I_exact:.5f} (model units)")
print(f"Test model: I/J^2 from formula         = {I_formula:.5f} (model units)")
print(f"One-electron operator, largest error = {operator_error:.1e}")
print(f"Main case k_F R = {main:.5f}")
for energy in (-0.5, 0.0, 0.5):
    print(f" eps/D = {energy:+.1f}: N_e^2 = {1+s(energy):.4f},"
          f" N_o^2 = {1-s(energy):.4f}")
print(f"Even-part integral <a,a> = {aa:.5f}")
print(f"Odd-part integral <b,b> = {bb:.5f}")
print(f"Difference <a,a>-<b,b> = {aa-bb:.5f}")
print(f"RKKY exchange I = {I_main:.4f} meV = {I_main*kelvin_per_meV:.2f} K")
print(f"Cross propagator g12/rho = {cross_propagator(main):.5f}")
print(f"Cross propagator g12 = {rho*cross_propagator(main):.5f} per eV")
print(f"Singlet: V_e = {V_main:.4f} meV, V_o = {-V_main:.4f} meV")
print(f"Triplet: V_e = {-V_main/3:.4f} meV, V_o = {V_main/3:.4f} meV")
print(f"Singlet |V_e| in kelvin = {abs(V_main)*kelvin_per_meV:.2f} K")
print("k_F R | N_e^2(F) | N_o^2(F) | I meV | I frozen meV | V_e singlet meV")
for kFR in (1.0, 2.0, 3.0, 4.0, 5.0, 6.0):
    sF = sinc(kFR)
    print(f"{kFR:.1f} | {1+sF:.4f} | {1-sF:.4f} | {exchange(kFR):+.4f} |"
          f" {frozen_exchange(kFR):+.4f} | {singlet_even_potential(kFR):+.4f}")
print(f"First sign change of I, linear band: k_F R = {first_zero:.4f}")
print(f"First sign change of I, free electrons: k_F R = {free_zero:.4f}")
print("success")
```

Output:

```
Half bandwidth D = 1.0 eV, exchange J = 0.2 eV
Density of states rho = 0.50 per eV, rho*J = 0.10
Energy scale J^2 rho^2 D = 10.000 meV
Mapping, largest matrix error = 1.1e-17
Test model: I/J^2 from diagonalization = -0.05163 (model units)
Test model: I/J^2 from formula         = -0.05165 (model units)
One-electron operator, largest error = 6.9e-17
Main case k_F R = 3.14159
 eps/D = -0.5: N_e^2 = 1.6366, N_o^2 = 0.3634
 eps/D = +0.0: N_e^2 = 1.0000, N_o^2 = 1.0000
 eps/D = +0.5: N_e^2 = 0.7878, N_o^2 = 1.2122
Even-part integral <a,a> = 0.03755
Odd-part integral <b,b> = 0.11838
Difference <a,a>-<b,b> = -0.08083
RKKY exchange I = 0.8083 meV = 9.38 K
Cross propagator g12/rho = 1.63039
Cross propagator g12 = 0.81520 per eV
Singlet: V_e = -6.1140 meV, V_o = 6.1140 meV
Triplet: V_e = 2.0380 meV, V_o = -2.0380 meV
Singlet |V_e| in kelvin = 70.95 K
k_F R | N_e^2(F) | N_o^2(F) | I meV | I frozen meV | V_e singlet meV
1.0 | 1.8415 | 0.1585 | -9.0764 | -9.8160 | -2.1865
2.0 | 1.4546 | 0.5454 | -1.6141 | -2.8655 | -5.8020
3.0 | 1.0470 | 0.9530 | +0.8199 | -0.0307 | -6.3562
4.0 | 0.8108 | 1.1892 | +0.2331 | -0.4963 | -3.6306
5.0 | 0.8082 | 1.1918 | -0.0765 | -0.5099 | -0.5843
6.0 | 0.9534 | 1.0466 | -0.0232 | -0.0301 | +0.7693
First sign change of I, linear band: k_F R = 2.3933
First sign change of I, free electrons: k_F R = 2.2467
success
```
